# Does the universal spin Hall conductivity survive disorder in a Rashba gas?: verification in Python

```python
# Result under test: in a two-dimensional gas with linear Rashba coupling,
#   H = hbar^2 k^2/2m + alpha (sigma_x k_y - sigma_y k_x) + V(r),
# the uniform dc spin current j = (hbar/4){sigma_z, v_y} driven by a field E
# along x vanishes with spin-independent disorder, because
#   d s_y/dt = -(2 m alpha/hbar^2) j .
# The clean value e/(8 pi) survives only for rates between 1/tau and Omega.
# For a field growing as exp(rate*t), short-range scatterers, weak coupling:
#   sigma/(e/8pi) = 2 W^2 r / (2 r [(r + 1/tau)^2 + W^2] + W^2/tau),
# r = rate, W = Omega = 2 alpha k_F/hbar, tau = scattering time.
# Model tests use hbar = m = e = 1; the GaAs example uses SI units inside.
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import expm

rng = np.random.default_rng(12)
s0 = np.eye(2, dtype=complex)
sx = np.array([[0, 1], [1, 0]], dtype=complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0 + 0j, -1.0])


def hall_ratio(rate, omega, tau):
    """Derived spin Hall response in units of e/(8 pi)."""
    top = 2 * omega**2 * rate
    return top / (2 * rate * ((rate + 1 / tau)**2 + omega**2)
                  + omega**2 / tau)


# ---------- torque identity as matrices, with arbitrary scalar potential ----
grid = np.arange(-3, 4)
gx, gy = [a.ravel() for a in np.meshgrid(grid + 0.3, grid + 0.1)]
npts = gx.size
rand = rng.normal(size=(npts, npts)) + 1j * rng.normal(size=(npts, npts))
scalar_v = rand + rand.conj().T


def op(spin, values):
    return np.kron(spin, np.diag(values))


def torque(ham, spin):
    full = np.kron(spin, np.eye(npts))
    return 0.5j * (ham @ full - full @ ham)


def spin_current(velocity):
    full = np.kron(sz, np.eye(npts))
    return 0.25 * (full @ velocity + velocity @ full)


def misfit(t, j):
    coef = np.vdot(j, t) / np.vdot(j, j)
    return np.linalg.norm(t - coef * j) / np.linalg.norm(t), coef.real


a_r, b_d = 0.7, 0.4
k2 = gx**2 + gy**2
ham0 = (op(s0, k2 / 2) + a_r * (op(sx, gy) - op(sy, gx))
        + np.kron(s0, scalar_v))
vel_x = op(s0, gx) - a_r * op(sy, np.ones(npts))
vel_y = op(s0, gy) + a_r * op(sx, np.ones(npts))
fit_scalar, coef_scalar = misfit(torque(ham0, sy), spin_current(vel_y))
assert fit_scalar < 1e-10 and abs(coef_scalar + 2 * a_r) < 1e-10
fit_magnetic, _ = misfit(torque(ham0 + np.kron(sx, scalar_v), sy),
                         spin_current(vel_y))
fit_band, _ = misfit(torque(ham0 + op(s0, 0.02 * k2**2), sy),
                     spin_current(vel_y + op(s0, 0.08 * k2 * gy)))
cubic = 0.05 * (op(sx, gx * gy**2) - op(sy, gy * gx**2))
cubic_vy = 0.05 * (op(sx, 2 * gx * gy) - op(sy, gx**2))
fit_cubic, _ = misfit(torque(ham0 + cubic, sy),
                      spin_current(vel_y + cubic_vy))
assert min(fit_magnetic, fit_band, fit_cubic) > 0.02
# linear Dresselhaus term: two torques fix two spin-current components
ham_d = ham0 + b_d * (op(sx, gx) - op(sy, gy))
jx = spin_current(vel_x + b_d * op(sx, np.ones(npts)))
jy = spin_current(vel_y - b_d * op(sy, np.ones(npts)))
assert np.allclose(torque(ham_d, sy), -2 * (a_r * jy + b_d * jx))
assert np.allclose(torque(ham_d, sx), -2 * (a_r * jx + b_d * jy))


# ---------- clean Kubo response by quadrature over the half-filled ring -----
def clean_kubo(alpha, mu, rate, nk=400, nphi=8):
    speed = np.sqrt(2 * mu + alpha**2)
    edges = np.linspace(speed - alpha, speed + alpha, nk + 1)
    k = 0.5 * (edges[1:] + edges[:-1])
    phi = 2 * np.pi * (np.arange(nphi) + 0.5) / nphi
    kk, pp = [a.ravel() for a in np.meshgrid(k, phi)]
    kx, ky = kk * np.cos(pp), kk * np.sin(pp)
    h = (kk**2 / 2)[:, None, None] * s0 + alpha * (
        ky[:, None, None] * sx - kx[:, None, None] * sy)
    en, vec = np.linalg.eigh(h)
    low, up = vec[:, :, 0], vec[:, :, 1]
    vx = kx[:, None, None] * s0 - alpha * sy
    cur = 0.5 * ky[:, None, None] * sz
    j_lu = np.einsum('pi,pij,pj->p', low.conj(), cur, up)
    v_ul = np.einsum('pi,pij,pj->p', up.conj(), vx, low)
    weight = kk * (k[1] - k[0]) * (2 * np.pi / nphi) / (2 * np.pi)**2
    total = np.sum(weight * j_lu * v_ul / (en[:, 0] - en[:, 1] + 1j * rate))
    return -2 / rate * total.real * 8 * np.pi


clean_dc = [clean_kubo(a, 24.5, 0.01) for a in (0.3, 1.0)]
assert np.allclose(clean_dc, 1, atol=1e-3)

# ---------- disordered gas: exact diagonalization in a periodic box ---------
alpha_box, mu_box, tau_box, cutoff, samples = 1.0, 24.5, 1 / 3, 10, 16
rates = np.array([0.5, 1.5, 4.5])
omega_box = 2 * alpha_box * np.sqrt(2 * mu_box + alpha_box**2)
ints = np.arange(-cutoff, cutoff + 1)
nx, ny = [a.ravel() for a in np.meshgrid(ints, ints)]
inside = nx**2 + ny**2 <= cutoff**2
nx, ny = nx[inside], ny[inside]
# golden rule, box side 2 pi: 1/tau = 2 pi * (2 pi) * mean |V_q|^2
v_rms = np.sqrt(1 / tau_box) / (2 * np.pi)
size = 4 * cutoff + 1
results = []
for _ in range(samples):
    tx, ty = rng.uniform(-0.5, 0.5, 2)
    kx, ky = nx + tx, ny + ty
    raw = (rng.normal(size=(size, size))
           + 1j * rng.normal(size=(size, size))) / np.sqrt(2)
    vq = v_rms * (raw + raw[::-1, ::-1].conj()) / np.sqrt(2)
    vq[2 * cutoff, 2 * cutoff] = 0
    diag = vq[nx[:, None] - nx[None, :] + 2 * cutoff,
              ny[:, None] - ny[None, :] + 2 * cutoff]
    diag = diag + np.diag((kx**2 + ky**2) / 2)
    off = np.diag(alpha_box * (ky + 1j * kx))
    en, vec = np.linalg.eigh(np.block([[diag, off], [off.conj().T, diag]]))
    occ = en < mu_box
    full, empty = vec[:, occ], vec[:, ~occ]
    up, down = np.split(full, 2)
    v_x = (np.tile(kx, 2)[:, None] * full
           + 1j * alpha_box * np.vstack([down, -up]))
    v_y = np.tile(ky, 2)[:, None] * full + alpha_box * np.vstack([down, up])
    cur_y = 0.5 * np.concatenate([ky, -ky])[:, None] * empty
    cur_x = 0.5 * np.concatenate([kx, -kx])[:, None] * empty
    # average of (field x, current y) and minus (field y, current x)
    prod = 0.5 * ((full.conj().T @ cur_y) * (empty.conj().T @ v_x).T
                  - (full.conj().T @ cur_x) * (empty.conj().T @ v_y).T)
    gap = en[occ][:, None] - en[~occ][None, :]
    results.append([-2 / r * np.sum(prod / (gap + 1j * r)).real
                    * 8 * np.pi / (2 * np.pi)**2 for r in rates])
results = np.array(results)
box_mean = results.mean(axis=0)
box_err = results.std(axis=0, ddof=1) / np.sqrt(samples)
box_formula = hall_ratio(rates, omega_box, tau_box)
box_clean = np.array([clean_kubo(alpha_box, mu_box, r) for r in rates])
# 0.06 allows mainly for the plane-wave cutoff, which raises the box values
assert np.all(np.abs(box_mean - box_formula) < 3 * box_err + 0.06)
assert box_mean[0] < 0.5 * box_clean[0]
assert np.allclose(box_clean, omega_box**2 / (rates**2 + omega_box**2),
                   atol=0.02)

# ---------- GaAs example: inputs (illustrative; alpha large for GaAs) -------
hbar, q, kb = const.hbar, const.e, const.k
mass = 0.067 * const.m_e
density = 4e11 * 1e4
alpha = 1e-3 * q * 1e-9
field = 100.0
mobility = 1e5 * 1e-4
temperature = 4.2
k_f = np.sqrt(2 * np.pi * density)
v_f = hbar * k_f / mass
e_f = hbar**2 * k_f**2 / (2 * mass)
omega = 2 * alpha * k_f / hbar
tau = mobility * mass / q
j_universal = q / (8 * np.pi) * field

# ---------- Green-function ladder with the example's own ratios -------------
al = alpha * mass / (hbar**2 * k_f)
tl = tau * hbar * k_f**2 / mass
damping = 1 / (2 * tl)
mu_l = (1 - al**2) / 2
nk, nphi = 20000, 8
kr = (np.arange(nk) + 0.5) * 4 / nk
ph = 2 * np.pi * (np.arange(nphi) + 0.5) / nphi
kk, pp = [a.ravel() for a in np.meshgrid(kr, ph)]
kx, ky = (kk * np.cos(pp))[:, None, None], (kk * np.sin(pp))[:, None, None]
weight = kk * (4 / nk) * (2 * np.pi / nphi) / (2 * np.pi)**2
green_r = np.linalg.inv((mu_l + 1j * damping - kk**2 / 2)[:, None, None] * s0
                        - al * (ky * sx - kx * sy))
green_a = green_r.conj().transpose(0, 2, 1)


def bubble(left, right):
    return np.einsum('p,pij,pji->', weight, left @ green_r, right @ green_a)


trace_g = np.einsum('p,pii->', weight, green_r)
strength = damping / (-0.5 * trace_g.imag)
bare = kx * s0 - al * sy
for other in (s0, sx, sz):
    assert abs(0.5 * strength * bubble(other, bare)) < 1e-6 * al
source = 0.5 * strength * bubble(sy, bare)
vertex_y = (source / (1 - 0.5 * strength * bubble(sy, sy))).real
dressed = bare + vertex_y * sy
spin_cur = 0.5 * ky * sz
bubble_bare = -4 * bubble(spin_cur, bare).real
bubble_dressed = -4 * bubble(spin_cur, dressed).real
lifetime_only = (omega * tau)**2 / (1 + (omega * tau)**2)
spin_ladder = -bubble(0.5 * sy, dressed).real / (2 * np.pi)
spin_ratio = spin_ladder / (-al * tl / (2 * np.pi))
# tolerances: corrections of order hbar/(E_F tau)
assert abs(bubble_bare - lifetime_only) < 0.03
assert abs(vertex_y / al - 1) < 0.05
assert abs(bubble_dressed) < 0.05
assert abs(spin_ratio - 1) < 0.05


# ---------- switching on the field: moment equations in time ----------------
def generator(t_sc):
    """Moments sum(sigma_y), sum(sigma_z v_y)/v_F,
    sum(v_y v.sigma)/v_F^2, sum(v_x)/v_F and a constant."""
    w = 1 / t_sc
    push = 2 * mass * alpha**2 / hbar**3
    drive = -density * q * field / (mass * v_f)
    return np.array([[0, -omega, 0, 0, 0],
                     [0, -w, omega, -push, 0],
                     [w / 2, -omega, -w, 0, 0],
                     [0, 0, 0, -w, drive],
                     [0, 0, 0, 0, 0]])


def switch_on(t_sc, per_tau=150, length=40):
    step = expm(generator(t_sc) * t_sc / per_tau)
    state = np.array([0, 0, 0, 0, 1.0])
    out = [state]
    for _ in range(per_tau * length):
        state = step @ state
        out.append(state)
    out = np.array(out)
    times = np.arange(len(out)) * t_sc / per_tau
    return times, hbar / 2 * v_f * out[:, 1] / j_universal, out[:, 0]


times, current, spins = switch_on(tau)
for rate in (1 / tau, (0.7 - 1.0j) / tau):
    transform = rate * simpson(np.exp(-rate * times) * current, x=times)
    assert abs(transform - hall_ratio(rate, omega, tau)) < 1e-4
spins_final = -mass * alpha * q * tau * field / (np.pi * hbar**3)
assert abs(spins[-1] / spins_final - 1) < 1e-3
assert abs(current[-1]) < 1e-3


def slow_rate(t_sc):
    ev = np.linalg.eigvals(generator(t_sc)[:3, :3])
    return -ev[np.argmax(ev.real)].real


tau_low, tau_high = tau / 10, tau * 10
assert abs(slow_rate(tau_high) * 2 * tau_high - 1) < 0.01
assert abs(slow_rate(tau_low) / (omega**2 * tau_low / 2) - 1) < 0.05
peak_low = switch_on(tau_low)[1].max()
peak_high = switch_on(tau_high)[1].max()

# ---------- nominal scales of neglected effects (rough inputs) --------------
gamma_d = 10 * q * 1e-30
well = 10e-9
beta_lin = gamma_d * (np.pi / well)**2
beta_cub = gamma_d * k_f**2 / 4
gap_ev = 1.5
lam_so = 0.05e-18
mev_nm = 1e-3 * q * 1e-9

print("Torque misfit, scalar disorder: %.1e" % fit_scalar)
print("Torque misfit, magnetic disorder: %.2f" % fit_magnetic)
print("Torque misfit, nonparabolic band: %.2f" % fit_band)
print("Torque misfit, cubic coupling: %.2f" % fit_cubic)
print("Clean Kubo/(e/8pi), alpha=0.3 and 1: %.4f %.4f" % tuple(clean_dc))
print("Box model: alpha=%.1f mu=%.1f tau=%.3f Omega=%.2f, %d samples"
      % (alpha_box, mu_box, tau_box, omega_box, samples))
for i, r in enumerate(rates):
    print("rate %.1f: clean %.3f, disordered %.3f +- %.3f, formula %.3f"
          % (r, box_clean[i], box_mean[i], box_err[i], box_formula[i]))
print("GaAs inputs: mass %.3f m_e, density %.1e cm^-2"
      % (mass / const.m_e, density / 1e4))
print("alpha %.2f meV nm, mobility %.1e cm^2/Vs"
      % (alpha / mev_nm, mobility * 1e4))
print("field %.1f V/cm, temperature %.1f K" % (field / 100, temperature))
print("k_F: %.4f nm^-1" % (k_f * 1e-9))
print("v_F: %.3e m/s" % v_f)
print("E_F: %.2f meV" % (e_f / q * 1e3))
print("Spin splitting 2 alpha k_F: %.3f meV" % (hbar * omega / q * 1e3))
print("Omega: %.3f ps^-1" % (omega * 1e-12))
print("tau: %.3f ps" % (tau * 1e12))
print("Omega tau: %.3f" % (omega * tau))
print("e/(8 pi): %.3e C" % (q / (8 * np.pi)))
print("same times 2e/hbar: %.2f microsiemens"
      % (q**2 / (4 * np.pi * hbar) * 1e6))
print("Universal flux of spins hbar/2: %.2f per um per ns"
      % (j_universal / (hbar / 2) * 1e-15))
print("Lifetime-only formula/(e/8pi): %.3f" % lifetime_only)
print("Bare bubble/(e/8pi): %.3f" % bubble_bare)
print("Vertex sigma_y part over alpha: %.4f" % (vertex_y / al))
print("Ladder-corrected/(e/8pi): %.4f" % bubble_dressed)
print("Ladder spin density over formula: %.4f" % spin_ratio)
i_peak = np.argmax(current)
print("Transient peak/(e/8pi): %.3f at %.2f ps"
      % (current[i_peak], times[i_peak] * 1e12))
for mult in (1, 2, 5, 10, 20):
    print("t = %.2f ps (%d tau): current/(e E/8pi) = %.5f"
          % (times[150 * mult] * 1e12, mult, current[150 * mult]))
print("Final sum of sigma_y: %.4f per um^2" % (spins[-1] * 1e-12))
print("Final spin polarization: %.2e" % (spins[-1] / density))
print("Peak/(e/8pi), mobility 1e4 and 1e6 cm^2/Vs: %.3f %.3f"
      % (peak_low, peak_high))
print("Slow decay time, 1e4 and 1e6 cm^2/Vs: %.2f %.2f ps"
      % (1e12 / slow_rate(tau_low), 1e12 / slow_rate(tau_high)))
for ghz in (0.1, 1, 10, 30):
    value = hall_ratio(-2j * np.pi * ghz * 1e9, omega, tau_high)
    print("Mobility 1e6, %.1f GHz: Re sigma/(e/8pi) = %.4f"
          % (ghz, value.real))
print("Spin precession length hbar^2/(2 m alpha): %.0f nm"
      % (hbar**2 / (2 * mass * alpha) * 1e9))
print("Rough inputs: Dresselhaus %.0f eV A^3, well %.0f nm"
      % (gamma_d / q * 1e30, well * 1e9))
print("Linear Dresselhaus: %.2f meV nm" % (beta_lin / mev_nm))
print("Cubic Dresselhaus over alpha: %.3f" % (beta_cub / alpha))
print("Nonparabolicity E_F/gap (gap %.1f eV): %.4f"
      % (gap_ev, e_f / q / gap_ev))
print("Impurity side-jump scale 8 pi n lambda (%.2f nm^2): %.4f"
      % (lam_so * 1e18, 8 * np.pi * density * lam_so))
print("kT/E_F at %.1f K and 300 K: %.3f %.2f"
      % (temperature, kb * temperature / e_f, kb * 300 / e_f))
print("Field heating scale e E l/kT: %.2f"
      % (q * field * v_f * tau / (kb * temperature)))
print("Interference scale 1/(k_F l): %.4f" % (1 / (k_f * v_f * tau)))
print("all assertions hold")
```

It prints:

```
Torque misfit, scalar disorder: 0.0e+00
Torque misfit, magnetic disorder: 0.99
Torque misfit, nonparabolic band: 0.19
Torque misfit, cubic coupling: 0.36
Clean Kubo/(e/8pi), alpha=0.3 and 1: 1.0000 1.0000
Box model: alpha=1.0 mu=24.5 tau=0.333 Omega=14.14, 16 samples
rate 0.5: clean 0.999, disordered 0.282 +- 0.024, formula 0.246
rate 1.5: clean 0.989, disordered 0.511 +- 0.012, formula 0.476
rate 4.5: clean 0.907, disordered 0.660 +- 0.004, formula 0.619
GaAs inputs: mass 0.067 m_e, density 4.0e+11 cm^-2
alpha 1.00 meV nm, mobility 1.0e+05 cm^2/Vs
field 1.0 V/cm, temperature 4.2 K
k_F: 0.1585 nm^-1
v_F: 2.739e+05 m/s
E_F: 14.29 meV
Spin splitting 2 alpha k_F: 0.317 meV
Omega: 0.482 ps^-1
tau: 3.809 ps
Omega tau: 1.835
e/(8 pi): 6.375e-21 C
same times 2e/hbar: 19.37 microsiemens
Universal flux of spins hbar/2: 12.09 per um per ns
Lifetime-only formula/(e/8pi): 0.771
Bare bubble/(e/8pi): 0.771
Vertex sigma_y part over alpha: 0.9996
Ladder-corrected/(e/8pi): 0.0003
Ladder spin density over formula: 0.9976
Transient peak/(e/8pi): 0.799 at 5.49 ps
t = 3.81 ps (1 tau): current/(e E/8pi) = 0.67473
t = 7.62 ps (2 tau): current/(e E/8pi) = 0.65219
t = 19.05 ps (5 tau): current/(e E/8pi) = 0.12196
t = 38.09 ps (10 tau): current/(e E/8pi) = 0.01066
t = 76.19 ps (20 tau): current/(e E/8pi) = 0.00011
Final sum of sigma_y: -0.1620 per um^2
Final spin polarization: -4.05e-05
Peak/(e/8pi), mobility 1e4 and 1e6 cm^2/Vs: 0.031 1.800
Slow decay time, 1e4 and 1e6 cm^2/Vs: 22.63 76.24 ps
Mobility 1e6, 0.1 GHz: Re sigma/(e/8pi) = 0.0023
Mobility 1e6, 1.0 GHz: Re sigma/(e/8pi) = 0.1870
Mobility 1e6, 10.0 GHz: Re sigma/(e/8pi) = 0.9762
Mobility 1e6, 30.0 GHz: Re sigma/(e/8pi) = 1.1755
Spin precession length hbar^2/(2 m alpha): 569 nm
Rough inputs: Dresselhaus 10 eV A^3, well 10 nm
Linear Dresselhaus: 0.99 meV nm
Cubic Dresselhaus over alpha: 0.063
Nonparabolicity E_F/gap (gap 1.5 eV): 0.0095
Impurity side-jump scale 8 pi n lambda (0.05 nm^2): 0.0050
kT/E_F at 4.2 K and 300 K: 0.025 1.81
Field heating scale e E l/kT: 0.29
Interference scale 1/(k_F l): 0.0060
all assertions hold
```
